Appendix: Equivalence of k meshes, supercells and cyclic clusters

A.1 Premises and conventions

We use nonrelativistic closed-shell Hartree–Fock theory with fixed nuclei. Sections A.1 to A.7 are in atomic units. Density matrices are summed over spin. A star marks the complex conjugate and a dagger the Hermitian conjugate.

The lattice has primitive vectors a₁, a₂, a₃, cell volume Ω and reciprocal vectors g_j with a_i·g_j = 2πδ_ij. Three positive integers N₁, N₂, N₃, with product N, define a Born–von Kármán supercell with edges N₁a₁, N₂a₂, N₃a₃. The following letters, primed or not, keep their ranges throughout, also as summation variables:

T: all lattice vectors;
L: all integer combinations of the supercell edges;
R: the N vectors n₁a₁ + n₂a₂ + n₃a₃ with integers 0 ≤ n_j < N_j;
G: all reciprocal lattice vectors;
k: the N points Σ_j (l_j/N_j) g_j of the Γ-centred mesh, with integers 0 ≤ l_j < N_j.

Each T has a unique decomposition R + L, and differences R′ − R are reduced modulo L. The mesh points obey exp(ik·L) = 1, and the vectors k + G form the reciprocal lattice of the supercell.

For a lattice vector with integer components n_j, the sum of exp(ik·T) over the mesh factorises into three geometric series with ratios exp(2πi n_j/N_j). Each equals N_j if N_j divides n_j, and zero otherwise. The same argument applies to a sum over R, so

(1/N) Σ_k exp(ik·T) = 1 if T is one of the L, and 0 otherwise,
(1/N) Σ_R exp[i(k′ − k)·R] = δ_kk′.   (1)

There are four premises.

(P1) Each cell carries N_b real basis functions χ_μ(r − T), centred at T + τ_μ. They are smooth, they and their derivatives decay at least exponentially, and their Bloch sums are linearly independent at every mesh point.

(P2) The one-electron operator ĥ, the kinetic energy plus a real potential, has the periodicity of the primitive lattice. The nuclear repulsion is a common constant per cell and is omitted.

(P3) The electrons interact through a real, even kernel with the periodicity of the supercell,

v(r) = (1/(NΩ)) Σ_q ṽ(q) exp(iq·r),   (2)

where q runs over the vectors k + G. For the Coulomb interaction one may take ṽ(q) = 4π/q² at q ≠ 0, with a fixed finite value of ṽ(0).

(P4) Calculations that are compared share the basis, ĥ, the kernel including ṽ(0), and the number n_e of electrons per primitive cell. The product N n_e is even.

A.2 The supercell at its Γ point

At the Γ point of the supercell the orbitals are periodic under every L. They are expanded in the N N_b functions

φ_μR(r) = Σ_L χ_μ(r − R − L).

Compound indices a, b, c, d stand for pairs (μ, R). Let X be the overlap matrix S or the one-electron matrix h, integrated over one supercell. Let X∞_μν(T) be the corresponding integral over all space between χ_μ(r) and χ_ν(r − T). The image sum in the first function extends the integration from one supercell to all space, while the image sum in the second remains:

X[μR, νR′] = Σ_L X∞_μν(R′ − R + L).   (3)

By (P1) this sum converges absolutely. The two-electron integrals, with both variables running over one supercell, are

(ab|cd) = ∫∫ φ_a*(r) φ_b(r) v(r − r′) φ_c*(r′) φ_d(r′) d³r d³r′.   (4)

Let the columns of C hold the coefficients of the N n_e/2 occupied orbitals, with C†SC = 1, and put P = 2CC†. The Slater–Condon rules give the energy

E = Σ_ab P_ba h_ab + ½ Σ_abcd P_ba P_dc [(ab|cd) − ½ (ad|cb)].   (5)

Since v is even, (ab|cd) = (cd|ab). The derivative of E with respect to P_ba is therefore the Fock matrix

F_ab = h_ab + Σ_cd P_dc [(ab|cd) − ½ (ad|cb)],   (6)

and E = ½ tr[P(h + F)]. Making E stationary under the orthonormality constraint gives the Roothaan equations FC = SCε, with a Hermitian matrix ε of multipliers. They imply FPS = 2SCεC†S = SPF. Conversely, multiplying FPS = SPF by C on the right and using PSC = 2C returns FC = SC(C†FC). A supercell solution is thus a Hermitian matrix P with

PSP = 2P,   tr(PS) = N n_e,   FPS = SPF.   (7)

A.3 Translation invariance and the Bloch basis

Call a matrix invariant if it depends on the two cell labels through their difference, X[μR, νR′] = X_μν(R′ − R). By (3), S and h are invariant. The integrals (4) are unchanged when one lattice vector is added to all four cell labels, because a common shift of r and r′ undoes the change and leaves v(r − r′) as it is. Translation symmetry is called unbroken when P is invariant too.

Define the matrix

U[μR, νk] = δ_μν exp(ik·R)/√N,

which is unitary by (1). It transforms the supercell basis into

ψ_μk(r) = (1/√N) Σ_R exp(ik·R) φ_μR(r) = (1/√N) Σ_T exp(ik·T) χ_μ(r − T).   (8)

The second form uses exp(ik·L) = 1, and this is the step that needs a Γ-centred mesh. The Bloch sums on the mesh therefore span the same space as the supercell basis.

For an invariant X, put R″ = R′ − R in the double sum that defines U†XU. The sum separates:

(U†XU)[μk, νk′] = (1/N) Σ_R exp[i(k′ − k)·R] Σ_R″ X_μν(R″) exp(ik′·R″).

By (1) the first factor is δ_kk′. Hence X becomes block diagonal, with N blocks of order N_b that are related to its real-space elements by

X(k) = Σ_R X(R) exp(ik·R),   X(R) = (1/N) Σ_k X(k) exp(−ik·R).   (9)

Conversely, a block-diagonal matrix transforms back into one with elements (1/N) Σ_k X(k) exp[−ik·(R′ − R)], which is invariant. Invariance and block diagonality are thus the same property. The convention (9) is used for S, h, F and P alike.

For X = S or h, inserting (3) into (9) and combining R and L into T gives

X(k) = Σ_T X∞(T) exp(ik·T).   (10)

These blocks are the Bloch matrices of the infinite crystal at the mesh points.

A.4 The Fock matrix on the mesh

Equations (5) to (7) keep their form under U, with the integrals taken over the functions (8). A common shift of the four cell labels by T multiplies the integral (μk₁ νk₂|κk₃ σk₄) by exp[±i(k₂ − k₁ + k₄ − k₃)·T], and it also leaves that integral unchanged. The integral therefore vanishes unless k₂ − k₁ + k₄ − k₃ is a reciprocal lattice vector.

Let P be invariant, so that it consists of blocks P(k′). The two-electron part of F[μk, νk″] is then

Σ_k′ Σ_κσ P_σκ(k′) [(μk νk″|κk′ σk′) − ½ (μk σk′|κk′ νk″)].   (11)

Both integrals vanish unless k″ − k is a reciprocal lattice vector, which for two mesh points means k″ = k. An invariant P thus generates an invariant F.

To evaluate the blocks, write ψ_μk = exp(ik·r) u_μk(r)/√N, where u_μk has the period of the primitive lattice. Define the integrals over one primitive cell

D_μν(k, k′, G) = ∫ u_μk*(r) u_νk′(r) exp(−iG·r) d³r.

A product of two Bloch sums then has the Fourier series

ψ_μk* ψ_νk′ = (1/(NΩ)) Σ_G D_μν(k, k′, G) exp[i(k′ − k + G)·r].

Insert two such series and the kernel (2) into (4). The three series supply a factor 1/(NΩ)³. Each of the two integrations selects one wave vector and supplies a factor NΩ, so

(μk σk′|κk′ νk) = (1/(NΩ)) Σ_G ṽ(k′ − k + G) D_μσ(k, k′, G) D_νκ(k, k′, G)*.   (12)

The Coulomb integral follows in the same way, with wave vector G in both products. Summing over κ and σ in (11) gives

F(k) = h(k) + J(k) − ½ K(k),
J(k) = (1/(NΩ)) Σ_k′ Σ_G ṽ(G) D(k, k, G) tr[P(k′) D(k′, k′, G)†],
K(k) = (1/(NΩ)) Σ_k′ Σ_G ṽ(k′ − k + G) D(k, k′, G) P(k′) D(k, k′, G)†.   (13)

These expressions contain primitive-cell integrals and the mesh average (1/N) Σ_k′. Hartree–Fock theory on the mesh is defined by (10), (13) and the conditions

P(k)S(k)P(k) = 2P(k),
(1/N) Σ_k tr[P(k)S(k)] = n_e,
F(k)P(k)S(k) = S(k)P(k)F(k),   (14)

for Hermitian P(k), with the energy per primitive cell

E_mesh = (1/(2N)) Σ_k tr[P(k)(h(k) + F(k))].   (15)

The same equations with Brillouin-zone averages in place of the mesh averages define what we call the converged crystal.

A.5 Equivalence of mesh and supercell

Take an invariant solution of (7). By Section A.4, the matrices S, h, P and F are all block diagonal in the Bloch basis. Products of block-diagonal matrices are formed block by block, and a trace is the sum of the traces of the blocks. The three conditions (7) therefore become the three conditions (14).

Conversely, take a solution of (14) and build an invariant P from it by (9). Its supercell Fock matrix has the diagonal blocks (13) and vanishing off-diagonal blocks. The whole matrix FPS − SPF is then zero, and P solves (7). In particular, E is stationary at this P even against variations that break translation symmetry.

The mesh solutions and the invariant Γ-point solutions of the supercell are thus in one-to-one correspondence. Since U preserves traces and generalised eigenvalues, corresponding solutions have

E = N E_mesh,   (16)

and the orbital energies of the supercell are those of the N mesh points taken together.

The mesh problem minimises (5) over the invariant density matrices, a subset of those open to the supercell. The lowest energies therefore obey

min E ≤ N min E_mesh,   (17)

with equality if and only if an invariant matrix is among the supercell minimisers.

The proof of the correspondence, of (16) and of (17) used the Hermitian and permutation symmetries of the integrals, their invariance under a common shift of the cell labels, and a positive definite S. It applies to any model integrals with these properties.

One such model shows that (17) can be strict. Take two cells with one orthonormal orbital each and two electrons. Let h₁₂ = h₂₁ = −β and (11|22) = (22|11) = γ, with β and γ positive and all other integrals zero. The real density matrices have P₁₁ = 1 + m, P₂₂ = 1 − m and P₁₂ = p, with m² + p² = 1. Equation (5) gives

E = −2βp + γ(1 − m²) − ½γp² = −2βp + ½γp².

Invariance requires m = 0, and the best invariant state has p = 1. For γ > 2β the minimum lies at p = 2β/γ, where m ≠ 0, and it is lower by (γ − 2β)²/(2γ).

A.6 The density matrix in real space

The second of equations (9) defines the mesh density matrix for every lattice vector,

P(T) = (1/N) Σ_k P(k) exp(−ik·T).

Since exp(ik·L) = 1, it obeys P(T + L) = P(T). It has the period of the supercell and does not decay with distance.

This periodicity is the reason for (P3). With the bare kernel 1/|r − r′| and lattice sums over all space, the exchange energy per cell would contain the terms −¼ P_μμ(T = 0)² I(L). Here I(L) is the Coulomb integral between the density χ_μ² and its copy displaced by L. It falls as 1/|L|, while the number of vectors L inside a sphere grows as the cube of the radius. This series diverges for any nonzero P_μμ(T = 0).

Now suppose that the blocks P(k) are samples of one function P(q), defined for all wave vectors q, with absolutely summable Fourier coefficients P∞:

P(q) = Σ_T′ P∞(T′) exp(iq·T′).

Insert this series into P(T) and interchange the sums, as absolute convergence permits:

P(T) = Σ_T′ P∞(T′) (1/N) Σ_k exp[ik·(T′ − T)].

By (1), the terms that survive have T′ − T equal to one of the L. Therefore

P(T) = Σ_L P∞(T + L).   (18)

The mesh density matrix is the sum of the infinite-lattice density matrix over all supercell images.

Both sides of (18) refer to the same function P(q), such as the one generated by a fixed Fock operator. The self-consistent Fock matrix (13) depends on the mesh through the sum over k′. Equation (18) therefore does not identify the self-consistent mesh solution with the image sum of the converged crystal. Section A.8 gives a case in which the two differ.

A.7 The cyclic cluster

The centres of χ_μ(r) and χ_ν(r − T) are separated by ξ = T + τ_ν − τ_μ. The separations ξ + L form a class, whose members describe the same pair of supercell functions. The shortest members of a class lie in the closed Wigner–Seitz cell of the supercell lattice, defined by |ξ| ≤ |ξ + L| for all L.

Let n be the number of shortest members. In the interior of the cell n = 1, and on its boundary n ≥ 2. Define

w(ξ) = 1/n in the closed Wigner–Seitz cell,   w(ξ) = 0 outside it.   (19)

This weight is fixed by three requirements: longer members get no weight, equally short members get equal weight, and each class is counted once,

Σ_L w(ξ + L) = 1.   (20)

Since −L is a supercell lattice vector whenever L is, w(−ξ) = w(ξ).

For any function Y with the period of the supercell, writing T = R + L and using (20) gives Σ_T w(ξ) Y(T) = Σ_R Y(R). The choice Y(T) = P_μν(T) exp(ik·T) yields

P_μν(k) = Σ_T w(ξ) P_μν(T) exp(ik·T).   (21)

The weighted elements in the Wigner–Seitz cell thus reproduce the density matrix at every mesh point. With unit weights, a boundary class would be counted n times.

A cyclic cluster is defined as the problem (5) to (7) in which the image sum (3) is replaced by the weighted sum

X^cc_μν(R) = Σ_L w(ξ + L) X∞_μν(R + L),   ξ = R + τ_ν − τ_μ.   (22)

For the interaction we take the kernel v^cc(r) = Σ_L w(r + L)/|r + L|, the inverse distance to the nearest image. It is real, even and periodic, as (P3) requires. In a model whose two-electron integrals have the two-centre form (aa|bb), the rule (22) is applied to those integrals instead.

The matrices (22) are invariant by construction, and they are Hermitian because w is even. We require in addition that S^cc be positive definite. Section A.5 then applies, and the steps that led to (10) give

X^cc(k)_μν = Σ_T w(ξ) X∞_μν(T) exp(ik·T).   (23)

A cyclic cluster with unbroken translation symmetry is therefore equivalent to a mesh calculation with the weighted integrals and the same interaction.

Subtracting (22) from (3) gives the difference from the unweighted supercell:

X_μν(R) − X^cc_μν(R) = Σ_L [1 − w(ξ + L)] X∞_μν(R + L).   (24)

The supercell adds the integrals of the n boundary images, whereas the cluster averages them and drops the longer ones. The difference vanishes if X∞ is zero on the boundary of the Wigner–Seitz cell and outside it. Under (P1) to (P4), with an invariant P and with this restriction on the range of the two-centre integrals, mesh, supercell and cyclic cluster have the same solutions and the same energy per cell.

A.8 Illustration: the 2 × 2 × 2 mesh and the 16-atom cell of Si

Geometry. Si has the diamond structure (as listed in the compiled data of Wing 2021). We measure lengths in quarters of the cubic edge, whose value does not enter. Then a₁ = (0, 2, 2), a₂ = (2, 0, 2) and a₃ = (2, 2, 0), with atoms at (0, 0, 0) and (1, 1, 1). For N₁ = N₂ = N₃ = 2 the supercell holds 16 atoms.

The twelve shortest nonzero L are (±4, ±4, 0) and their permutations. Their bisecting planes bound the Wigner–Seitz cell, in which the components of ξ obey |x| + |y| ≤ 4, |y| + |z| ≤ 4 and |z| + |x| ≤ 4. Five shells of sites around an atom satisfy these inequalities:

Type of ξ | Sites | n | Sites × weight
(0, 0, 0) | 1 | 1 | 1
(1, 1, 1) | 4 | 1 | 4
(2, 2, 0) | 12 | 2 | 6
(3, 1, 1) | 12 | 3 | 4
(4, 0, 0) | 6 | 6 | 1

The site (2, 2, 0) lies on a face and is equivalent to (−2, −2, 0). The site (−3, 1, 1) lies on an edge and is equivalent to (1, −3, 1) and (1, 1, −3). The six sites of type (4, 0, 0) are vertices and form one class. The last column adds up to 16, as (20) requires.

Model. All energies below belong to a model on this lattice. Each atom carries four electrons and four orthonormal sp³ hybrids, centred on the atom and directed along its bonds, so N_b = n_e = 8. Let Π project on the s orbitals, the symmetric combinations of the four hybrids of each atom, and put Q = 2Π − 1. Let B interchange the two hybrids of each bond. We take

h = −ΔQ − t₀B,

with (aa|bb) = V for the two hybrids of a bond and all other two-electron integrals zero. The assumed parameters are Δ = 2 eV, t₀ = 2.5 eV and V = 3 eV. Every nonzero integral belongs to the first two shells, which lie inside the Wigner–Seitz cell. By (24) the cyclic cluster and the supercell have identical integrals.

We seek a solution with P_aa = 1 and a common real element P_ab = p on all bonds. Equation (6) gives

F = V − ΔQ − tB,   t = t₀ + ½Vp.   (25)

This matrix has the symmetry of the crystal, and the supercell lattice is invariant under the point group. All hybrids are thus equivalent, as are all bonds, and the density matrix generated by F again has the assumed form.

Levels. On the two s Bloch sums at a given k, the operator ΠBΠ has the eigenvalues λ = ±|f|/4, where

f = 1 + exp(ik·a₁) + exp(ik·a₂) + exp(ik·a₃).

Since Q² = B² = 1, an eigenvector s and its image Bs span a plane invariant under both Q and B. In an orthonormal basis of this plane that begins with s, Q has the diagonal form (1, −1) and B has the diagonal elements λ and −λ. Hence QB + BQ = 2λ there, and the levels are

ε − V = ±η(λ),   η(λ) = √(Δ² + t² + 2Δtλ).

On the remaining four dimensions Q = −1 and B is traceless, which gives ε − V = Δ − t and Δ + t, each twice. The case |λ| = 1 follows by continuity. For t > Δ, four levels at each k lie below V and are occupied, and the gap is 2(t − Δ).

Let ⟨ ⟩ denote the average over k and over both signs of λ. Twice the sum of the occupied values of ε − V is 4(Δ − t) − 4⟨η⟩ per primitive cell. By the Hellmann–Feynman theorem its derivative with respect to t is −tr(PB) per cell, which equals −8p. Using also h = F − V + ½VpB in (15), we obtain

p = ½ + ½ ∂⟨η⟩/∂t,
E_mesh = 4(Δ − t) − 4⟨η⟩ + V(2p² + 4).   (26)

Mesh and supercell. On the 2 × 2 × 2 mesh each exponential in f is ±1. Thus |f| is 4 at Γ, 2 at four points and 0 at three points. With η(1) + η(−1) = 2t this gives

⟨η⟩ = t/8 + [η(½) + η(−½)]/4 + 3η(0)/8.   (27)

Solving (25) to (27) gives t = 3.93280 eV, which exceeds Δ.

For comparison, the 64 × 64 matrix (25) of the supercell is diagonalised at this t without use of translation symmetry. Its bond element p is minus the derivative of the sum of the 32 occupied levels with respect to the t of a single bond. The first five rows of the table list the occupied values of ε − V, and energies are in eV.

Quantity | Mesh | Supercell
−η(1), 1 level | -5.93280 | -5.93280
−η(½), 4 levels | -5.22805 | -5.22805
−η(0), 6 levels | -4.41214 | -4.41214
−η(−½), 4 levels | -3.40607 | -3.40607
Δ − t, 17 levels | -1.93280 | -1.93280
Gap | 3.86561 | 3.86561
Bond element p | 0.95520 | 0.95520
Energy per primitive cell | -7.47548 | -7.47548

The supercell returns the p from which its Fock matrix was built. The mesh solution is therefore self-consistent in the supercell, and so in the cyclic cluster, with the energy required by (16).

Image sum. For t > Δ we have 2Δt < Δ² + t², so the binomial series of η converges for |λ| ≤ 1. Odd powers of λ cancel in the average, which leaves

⟨η⟩ = Σ_j binom(½, 2j) (Δt/2)^(2j) (Δ² + t²)^(½ − 2j) M_j,   (28)

where j = 0, 1, 2, …, binom is the binomial coefficient and M_j = ⟨|f|^(2j)⟩. The zone average selects the constant term of |f|^(2j), which is the sum of the squared multinomial coefficients of f^j. Grouping the four terms of f into two pairs and applying Vandermonde's identity to each pair gives

M_j = Σ_l binom(j, l)² binom(2l, l) binom(2j − 2l, j − l),   l = 0, …, j.

Mesh and zone averages agree for j = 0 and 1. For j = 2 the zone gives 28 and the mesh gives 40. The excess is the image sum of Section A.6 applied to |f|⁴, whose Fourier coefficient is 1 at each of the twelve shortest nonzero L.

Summing (28) through j = 20 with the zone averages and solving (25) and (26) gives the converged crystal. It has t = 3.92878 eV and an energy of -7.50401 eV per primitive cell. The bond elements generated by the two self-consistent Fock matrices are:

Fock matrix | p from zone average | p from mesh average
Mesh solution | 0.95262 | 0.95520
Converged crystal | 0.95252 | 0.95512

The gap makes P(q) analytic in q, so its Fourier coefficients are absolutely summable and (18) holds within each row. For the converged crystal the images with L ≠ 0 add 0.00260 to the bond element and bring it to 0.95512. The self-consistent mesh value, shared by the 16-atom supercell and the cyclic cluster, is larger by a further 8.4 × 10⁻⁵, which comes from the change of the Fock matrix with the mesh.